\section*{Orbital polarisation in d shells from Racah term energies}

\section{Two parallel spins in a d shell}

Put two electrons with parallel spins into a d shell and ask how much the Coulomb repulsion depends on the way they orbit. Both share one radial function $R(r)$. Spin-orbit coupling, the crystal field and mixing with other configurations are left out. Atomic units are used in the algebra.

Because the spins are parallel, the orbital state is antisymmetric. A determinant with orbitals $m\neq m'$ has repulsion $W_{mm'}=J_{mm'}-K_{mm'}$, direct minus exchange. The multipole expansion
\begin{equation}
\frac1{r_{12}}=\sum_{k}\frac{r_<^k}{r_>^{k+1}}\frac{4\pi}{2k+1}\sum_q Y_{kq}(1)Y_{kq}^*(2)
\end{equation}
separates radial and angular factors:
\begin{align}
W_{mm'}&=\sum_{k=0,2,4}F^{(k)}\left\{c^k(m,m)\,c^k(m',m')-[c^k(m,m')]^2\right\},\\
F^{(k)}&=\iint \frac{r_<^k}{r_>^{k+1}}R^2(r_1)R^2(r_2)\,r_1^2r_2^2\,dr_1dr_2,\\
c^k(m,m')&=\sqrt{\frac{4\pi}{2k+1}}\int Y_{2m}^*Y_{k,m-m'}Y_{2m'}\,d\Omega .
\end{align}
Parity removes odd $k$, and two $l=2$ functions cannot couple to $k>4$. For $k=0$, $c^0(m,m')=\delta_{mm'}$.

With $x=\cos\theta$ and $s^2=1-x^2$, write $Y_{kq}=\Theta_{kq}(x)e^{iq\phi}/\sqrt{2\pi}$. Up to signs, which drop out below,
\begin{align}
\Theta_{22}&=\tfrac{\sqrt{15}}4s^2, & \Theta_{21}&=\tfrac{\sqrt{15}}2xs, & \Theta_{20}&=\sqrt{\tfrac58}(3x^2-1),\nonumber\\
\Theta_{41}&=\sqrt{\tfrac{45}{32}}\,s(7x^3-3x), & \Theta_{43}&=\sqrt{\tfrac{315}{32}}\,xs^3 .
\end{align}
The diagonal coefficients are averages of Legendre polynomials, $c^k(m,m)=\langle P_k(x)\rangle_m$. For $|m|=2,1,0$ the densities $\Theta_{2m}^2$ give $\langle x^2\rangle=\frac17,\frac37,\frac{11}{21}$ and $\langle x^4\rangle=\frac1{21},\frac5{21},\frac37$. Inserting these in $P_2=(3x^2-1)/2$ and $P_4=(35x^4-30x^2+3)/8$ yields
\begin{equation}
c^2(m,m)=-\tfrac27,\ \tfrac17,\ \tfrac27,\qquad c^4(m,m)=\tfrac1{21},\ -\tfrac4{21},\ \tfrac6{21}.
\end{equation}
The exchange coefficients follow from $[c^k(m,m')]^2=\frac2{2k+1}\left[\int_{-1}^1\Theta_{2m}\Theta_{k,m-m'}\Theta_{2m'}dx\right]^2$:
\begin{align}
[c^2(2,1)]^2&=\tfrac25\cdot\tfrac{15}{16}\cdot\tfrac{15}4\cdot\tfrac{15}4\left(\tfrac{16}{105}\right)^2=\tfrac6{49},\nonumber\\
[c^4(2,1)]^2&=\tfrac29\cdot\tfrac{15}{16}\cdot\tfrac{15}4\cdot\tfrac{45}{32}\left(\tfrac{32}{315}\right)^2=\tfrac5{441},\nonumber\\
[c^4(2,-1)]^2&=\tfrac29\cdot\tfrac{15}{16}\cdot\tfrac{15}4\cdot\tfrac{315}{32}\left(\tfrac{32}{315}\right)^2=\tfrac{35}{441},\nonumber\\
[c^2(1,0)]^2&=\tfrac25\cdot\tfrac{15}4\cdot\tfrac58\cdot\tfrac{15}4\left(\tfrac8{105}\right)^2=\tfrac1{49},\nonumber\\
[c^4(1,0)]^2&=\tfrac29\cdot\tfrac{15}4\cdot\tfrac58\cdot\tfrac{45}{32}\left(\tfrac{32}{105}\right)^2=\tfrac{30}{441}.
\end{align}
The last factor in each line is the squared polynomial integral. The pair $(2,-1)$ has $|m-m'|=3$ and so no $k=2$ exchange.

Let $f_2=F^{(2)}/49$ and $f_4=F^{(4)}/441$, and define the Racah parameters
\begin{equation}
A=F^{(0)}-49f_4,\qquad B=f_2-5f_4 .
\end{equation}
Then
\begin{align}
W_{2,1}&=F^{(0)}-2f_2-4f_4-6f_2-5f_4=A-8B,\nonumber\\
W_{2,-1}&=F^{(0)}-2f_2-4f_4-35f_4=A-2B,\nonumber\\
W_{1,0}&=F^{(0)}+2f_2-24f_4-f_2-30f_4=A+B.
\end{align}

The largest $M_L=m+m'$ is 3, reached by $(2,1)$ alone, so this determinant belongs to $^3F$. At $M_L=2$ there is again one determinant, $(2,0)$. At $M_L=1$ there are two, $(2,-1)$ and $(1,0)$, so one new term appears, $^3P$. Its three states and the seven of $^3F$ exhaust the ten antisymmetric orbital states. The trace at $M_L=1$ is the sum of the two term energies:
\begin{equation}
E(^3F)=A-8B,\qquad E(^3P)=(A-2B)+(A+B)-(A-8B)=A+7B .
\end{equation}
Since $(r_</r_>)^k$ falls with $k$ wherever $r_1\ne r_2$, $F^{(4)}<F^{(2)}$ and $B>4F^{(2)}/441>0$. The term with larger $L$ lies lower.

A calculation that treats the shell as spherical knows nothing of this choice. Take as reference the average over the ten states,
\begin{equation}
\bar W=\frac{7(A-8B)+3(A+7B)}{10}=A-\frac72B,
\end{equation}
and the ground term lies below it by
\begin{equation}
E(^3F)-\bar W=-\frac92B=-\frac12B\,L^2\quad\text{at }L=3 .
\end{equation}
This is Brooks's orbital polarisation energy. One case cannot show whether the square of $L$ is more than a coincidence, so other fillings are needed.

\section{Numbers for a model orbital}

Take $R\propto r^2e^{-\zeta r}$ with $\zeta=7$~\AA$^{-1}$, whose mean radius is $7/(2\zeta)=0.5$~\AA. The normalised radial density is $r^2R^2=(2\zeta)^7r^6e^{-2\zeta r}/720$. The regions $r_2<r_1$ and $r_2>r_1$ contribute equally. Setting $r_2=tr_1$ in the first,
\begin{align}
F^{(k)}&=2\frac{(2\zeta)^{14}}{720^2}\int_0^1dt\,t^{6+k}\int_0^\infty dr_1\,r_1^{12}e^{-2\zeta(1+t)r_1}\nonumber\\
&=2\frac{(2\zeta)^{14}}{720^2}\frac{12!}{(2\zeta)^{13}}\int_0^1\frac{t^{6+k}}{(1+t)^{13}}dt
=3696\,\zeta\int_0^1\frac{t^{6+k}}{(1+t)^{13}}dt .
\end{align}
With $u=1+t$ the integrand becomes a sum of powers of $u$, and
\begin{equation}
\frac{F^{(0)}}\zeta=\frac{793}{3072},\qquad \frac{F^{(2)}}\zeta=\frac{2093}{15360},\qquad \frac{F^{(4)}}\zeta=\frac{91}{1024}.
\end{equation}
In eV these are $26.020$, $13.735$ and $8.958$. Hence
\begin{align}
A&=26.020-8.958/9=25.024\ \text{eV},\nonumber\\
B&=13.735/49-5(8.958)/441=0.1787\ \text{eV}\quad(0.00657\text{ hartree}).
\end{align}
The triplets lie at $23.594$~eV ($^3F$) and $26.276$~eV ($^3P$), a separation of $15B=2.681$~eV. Their average is $24.399$~eV, so the ground term gains $0.804$~eV. The integrals are unscreened; the numbers illustrate the formulas and predict no material.

\section{From one pair to $n$ electrons}

The Coulomb interaction is a scalar under rotation. In the antisymmetric pair space each of $L=1$ and $L=3$ occurs once, so the interaction there is one constant for each. Two constants are matched by a linear function of
\begin{equation}
\mathbf l_1\cdot\mathbf l_2=\tfrac12[L(L+1)-12]=
\begin{cases}0,&L=3,\\-5,&L=1.\end{cases}
\end{equation}
The value at $L=3$ fixes the constant, and the rise of $15B$ at $L=1$ fixes the slope:
\begin{equation}
v_{12}=A-8B-3B\,\mathbf l_1\cdot\mathbf l_2 .
\label{pair}
\end{equation}

For $n\le5$ parallel spins the orbital state is antisymmetric in every pair, so (\ref{pair}) may be summed over pairs. From $\mathbf L^2=\sum_i\mathbf l_i^2+2\sum_{i<j}\mathbf l_i\cdot\mathbf l_j$ and $\mathbf l_i^2=6$,
\begin{equation}
E(n,L)=\frac{n(n-1)}2(A-8B)-\frac32B\,[L(L+1)-6n].
\label{term}
\end{equation}
With $B>0$ this is Hund's second rule: among terms of maximum spin, the largest $L$ is lowest. The dependence is on $L(L+1)$ with coefficient $-\frac32B$, not yet on $L^2$ with $-\frac12B$.

\emph{Limit: the filled spin channel.} At $n=5$ there is one state, with $L=0$. Equation (\ref{term}) gives $10(A-8B)+45B=10A-35B$. This is ten times $\bar W$, as it must be when each of the ten orbital pairs is occupied once.

\section{Subtracting the average}

Average over all $\binom5n$ determinants. A given pair of orbitals is occupied in a fraction $n(n-1)/20$ of them, and the ten pair energies sum to $10\bar W$. The average energy is therefore $\frac12n(n-1)(A-\frac72B)$. Subtract it from (\ref{term}):
\begin{align}
\Delta E&=-\frac94n(n-1)B-\frac32B[L(L+1)-6n]\nonumber\\
&=-\frac32B\left[L(L+1)+\frac32n(n-1)-6n\right]\nonumber\\
&=-\frac32B\left[L(L+1)-\frac32n(5-n)\right].
\end{align}
$A$ has dropped out because every state compared has the same number of electrons.

The largest $M_L$ comes from filling $m=2,1,0,\dots$ in turn, and the ground term has this value as its $L$:
\begin{equation}
L=\sum_{j=0}^{n-1}(2-j)=2n-\frac{n(n-1)}2=\frac{n(5-n)}2 .
\end{equation}
The bracket then contains $L(L+1)-3L$, and
\begin{equation}
\boxed{\Delta E=-\frac32B\,L(L-2)}\qquad\text{(Hund ground term).}
\label{exact}
\end{equation}

\emph{Limit: one electron.} Here $L=2$ and $\Delta E=0$, as required for an electron with no partner.

\emph{More than half filling.} Let $n$ electrons sit above a filled channel of opposite spin. Opposite spins have no exchange. The filled channel has a spherical density, since $\sum_m|Y_{2m}|^2=5/4\pi$, so only $k=0$ survives and each of the $n$ electrons gains $5F^{(0)}$ whatever its $m$. This shifts all the states equally, and (\ref{exact}) holds for $5+n$ electrons too.

\section{What the form $-BL^2/2$ keeps and loses}

A density functional needs an energy that can be evaluated for any orbital moment. Ask for the simplest one that is smooth and even in $L$ and vanishes at $L=0$, namely $cL^2$. The $L=3$ terms require $9c=-\frac92B$, so
\begin{equation}
E_{\rm OP}=-\frac12B\,L^2 .
\label{op}
\end{equation}
The comparison with (\ref{exact}) for the model orbital is:
\begin{center}
\begin{tabular}{cccc}
$n$ & $L$ & $\Delta E$ (eV) & $E_{\rm OP}$ (eV)\\
1 & 2 & 0 & $-0.357$\\
2 & 3 & $-0.804$ & $-0.804$\\
3 & 3 & $-0.804$ & $-0.804$\\
4 & 2 & 0 & $-0.357$\\
5 & 0 & 0 & 0
\end{tabular}
\end{center}
For two or three electrons in the open channel, (\ref{op}) reproduces the energy of the ground term. It does not describe the P term above it: at $L=1$ it gives $-\frac12B$, where (\ref{term}) lies $\frac{21}2B$ above the average. For one or four it gives $-2B$ where the true value is zero. For $n=1$, with $L=m=2$, the square $L^2$ is nothing but the product of the electron's moment with itself, so the whole of $-2B$ is a self-interaction. Four electrons are one hole in a filled channel, again a single term with $L=2$, and the same failure returns. Dropping the self-terms $m_i^2$ from $L^2$ does not repair the form: for $n=2$ it leaves $-\frac12B(9-5)=-2B$ in place of $-\frac92B$. Changing the coefficient to $-\frac98B$ mends $n=2$, but for $n=4$ it then gives $-\frac98B(4-6)=+\frac94B$ in place of zero.

Equation (\ref{op}) is thus an interpolation fixed by the $L=3$ terms, not an identity for every filling. Adding it to a spin-polarised density functional assumes further that the functional already holds the average energy and none of $\Delta E$. If the functional responds to the non-spherical density of the open shell, it already has an orbital dependence of its own, and the sum need not reproduce the term energy.

\section{The level shift}

Let the occupations $n_m$ of the orbitals vary, and read $L$ in (\ref{op}) as the mean moment along the quantisation axis,
\begin{equation}
L=\langle L_z\rangle=\sum_m m\,n_m .
\end{equation}
For the Hund determinant, which has $M_L=L$, this is the quantum number used above. Holding $B$ fixed,
\begin{equation}
\boxed{\delta\epsilon_m=\frac{\partial E_{\rm OP}}{\partial n_m}=-BL\frac{\partial L}{\partial n_m}=-B\,L\,m .}
\end{equation}
The factor $\frac12$ is cancelled by the derivative of the square. In fact $B$ depends on the radial function, and a full variation would add a radial potential $-\frac{L^2}{2N}\,\delta B/\delta\rho(r)$ for each of the $N$ electrons that share $R$, with $\rho=r^2R^2$ the normalised radial density. That term is dropped here.

Orbitals circulating with the existing moment go down and those circulating against it go up. For $n=2$, $L=3$, neighbouring levels are $3B$ apart:
\begin{equation}
\delta\epsilon_m=-1.072,\ -0.536,\ 0,\ +0.536,\ +1.072\ \text{eV}\quad(m=2,\dots,-2).
\end{equation}
The occupied shifts sum to $\sum_m n_m\delta\epsilon_m=-BL^2=-1.609$~eV, twice the energy (\ref{op}). A total energy built from an eigenvalue sum therefore needs the double-counting term $+\frac12BL^2=0.804$~eV, which restores $-0.804$~eV.

\emph{Limit: no moment.} At $L=0$ all shifts vanish. The correction can enhance an orbital moment but does not start one from a state with $L=0$; spin-orbit coupling or a starting point with a moment must do that. Such a starting moment need not survive. Suppose a crystal field mixes $m=\pm2$ and splits them by $D$. One electron in the lower level answers the shifts $\mp2BL$ of a small moment $L$ with a moment $8BL/D$, so without spin-orbit coupling the moment dies out when $D>8B$.

\section{How far the shift can be trusted}

The term energies fix values at a few integers, not a slope. The function
\begin{equation}
E_{\rm cusp}=-\frac32B\,(L^2-2|L|)
\end{equation}
agrees with (\ref{exact}) at every filling, including $L=2$. For $L>0$ its shift is $-3B(L-1)m$. At $L=3$ this is $-6Bm$, twice Brooks's $-3Bm$: the level $m=2$ moves by $-2.145$~eV instead of $-1.072$~eV. It also has a cusp at $L=0$, where it raises the energy of a small moment. The level shift thus rests on the choice of a smooth quadratic form as well as on the Racah energies.

Nor is it the level splitting of Hartree--Fock theory. There the energy for diagonal occupations is $\frac12\sum_{mm'}W_{mm'}n_mn_{m'}$ with $W_{mm}=0$, since direct and exchange self-terms cancel. The remaining pair energies follow from (\ref{pair}). For $|m-m'|\ge2$ the exchange part of $\mathbf l_1\cdot\mathbf l_2$ vanishes, because $l_\pm$ changes $m$ by one, and its mean value is $mm'$. So $W_{2,0}=A-8B$, $W_{1,-1}=A-5B$ and $W_{2,-2}=A+4B$. Apply $W$ to the vector with components $m'$:
\begin{align}
\sum_{m'}W_{2m'}m'&=(A-8B)-(A-2B)-2(A+4B)=-2(A+7B),\nonumber\\
\sum_{m'}W_{1m'}m'&=2(A-8B)-(A-5B)-2(A-2B)=-(A+7B).
\end{align}
The row $m=0$ gives zero, and negative $m$ follow by reversal. The vector $m$ is an eigenvector of the symmetric matrix $W$ with eigenvalue $-(A+7B)$. Since $\sum_m m^2=10$, the part of $n_m$ along it is $Lm/10$, and its energy separates from the rest:
\begin{equation}
\frac12\left(\frac L{10}\right)^2\bigl[-10(A+7B)\bigr]=-\frac12\,\frac{A+7B}{10}\,L^2 .
\end{equation}
In place of $B=0.179$~eV stands $(A+7B)/10=2.628$~eV, about fifteen times larger. The $A$ part comes from the missing diagonal of $W$: if $W_{mm}$ were $A$, the $A$ terms in each row would sum to $A\sum_{m'}m'=0$. Hartree--Fock levels thus include the removal of self-interaction, while Brooks's coefficient is fitted to the distance of the $L=3$ ground terms from the maximum-spin average.

\section{The f shell}

For f electrons the corresponding form is $-\frac12E^{3}L^2$, where the superscript on Racah's parameter is a label:
\begin{equation}
E^{3}=\frac13\left[\frac{5F^{(2)}}{225}+\frac{6F^{(4)}}{1089}-\frac{91\cdot25\,F^{(6)}}{184041}\right].
\end{equation}
The pair energies were evaluated with angular integrals from Gauss--Legendre quadrature, for one set of Slater integrals. The Hund energies relative to the maximum-spin average, for $n=1,\dots,6$, came out as $0,-9,-21,-21,-9,0$ in units of $E^{3}$. The quadratic form gives $-4.5,-12.5,-18,-18,-12.5,-4.5$. It follows the trend but matches none of these six values; for $L=6$ it recovers $18/21$, or about 86\%, of the energy. In the f shell the correction is thus an approximation for every partly filled spin channel.
